**Degradation spectrum and reciprocal stopping power: numerical tests**

For a primary electron that slows down by small losses, the mean path per unit energy y(T) tends, in energy averages, to 1/S(T) below the source energy. Here S and Ω are the first and second moments of the loss probability per unit path, and the first correction is yS ≈ 1 − ½ d(Ω/S)/dT. The program asserts this correction for a family of shrinking losses, and checks an exactly solvable kernel by quadrature. For a model polymer resist it asserts the stopping power against direct two-dimensional integration, the single crossing of a chosen energy, and a bound on energy-averaged errors. Monte Carlo flights from an 80 eV source reproduce the solved path lengths, with and without secondaries, within 5 % in each of three energy bands. The output shows yS = 0.970 at 1000 eV for a 2000 eV source, but values from 0 to 0.95 at the listed energies for an 80 eV source. It also shows that secondaries raise the total path per unit energy at 50 eV about tenfold for the 2000 eV source. The last lines give rough sizes for effects the model omits, including K shells, exchange, phonons and finite film thickness. The K-shell figure of 14.9 % is about twice too high, because its logarithmic formula is used at only a few times the binding energies and oxygen is given carbon's edge. The relativity figure of 0.59 % counts only the speed in the prefactor; with the relativistic terms in the stopping logarithm the change is about 0.5 %. The printed mean paths include the half of the lowest energy cell that lies below 20 eV; without it the mean path for the 80 eV source is 3.73 nm.

## Numerical verification

```python
# RESULT UNDER TEST: for one electron slowing down by small losses, with its
# secondaries ignored, the path length per unit energy y(T) tends to 1/S(T)
# in energy averages below the source energy; first correction: y S = 1 - (1/2) d(Omega/S)/dT.
#   T      kinetic energy above the conduction-band bottom
#   W      energy lost in one collision
#   k(T,W) collision probability per unit path and unit loss
#   mu, S, Omega   integrals of k, W k and W^2 k over W
#   y(T)   mean path per unit energy, per source electron
# Energies are in eV and lengths in nm, except inside the loss function,
# which uses Hartree atomic units.
import numpy as np
from scipy import constants
from scipy.integrate import quad, trapezoid, cumulative_trapezoid

HARTREE = constants.physical_constants['Hartree energy in eV'][0]
BOHR = constants.physical_constants['Bohr radius'][0] * 1e9
REST = constants.m_e * constants.c**2 / constants.e

# Rough, round parameters in the regime of an acrylic polymer resist
PLASMON, WIDTH, GAP = 20.0, 12.0, 5.0
STEP, TOP, EUV, CUT = 0.5, 2000.0, 80.0, 20.0


def index(energy):
    return int(round(energy / STEP))


def loss_function(q, w):
    """Im(-1/eps) of a dispersing Drude resonance, atomic units."""
    ep, g = PLASMON / HARTREE, WIDTH / HARTREE
    resonance = ep + q**2 / 2
    return ep**2 * g * w / ((resonance**2 - w**2)**2 + (g * w)**2)


def solve(rates, start, cut, gap=None):
    """Mean path in each energy cell; secondaries followed if gap is given."""
    arrivals = np.zeros(start + 1)
    path = np.zeros(start + 1)
    arrivals[start] = 1.0
    for i in range(start, cut - 1, -1):
        row = rates[i]
        path[i] = arrivals[i] / row.sum()
        m = min(i, len(row) - 1)
        arrivals[i - m:i] += path[i] * row[m:0:-1]
        if gap is not None:
            arrivals[:m - gap + 1] += path[i] * row[gap:m + 1]
    return path


# ---- Test: exactly solvable fractional-loss kernel, checked by quadrature
a, t_test = 8.0, 0.4


def mu_frac(t):
    return 2 + t**2


def k_frac(t, w):
    return mu_frac(t) * a / t * (1 - w / t)**(a - 1)


def y_frac(t):
    return a / (mu_frac(t) * t)


gain = quad(lambda t: y_frac(t) * k_frac(t, t - t_test), t_test, 1)[0]
gain += k_frac(1.0, 1 - t_test) / mu_frac(1.0)
assert abs(gain / (mu_frac(t_test) * y_frac(t_test)) - 1) < 1e-8


def moment_frac(t, n):
    return quad(lambda w: w**n * k_frac(t, w), 0, t)[0]


def ratio_frac(t):
    return moment_frac(t, 2) / moment_frac(t, 1)


frac_exact = y_frac(t_test) * moment_frac(t_test, 1)
frac_first = 1 - 0.5 * (ratio_frac(0.41) - ratio_frac(0.39)) / 0.02
assert abs(frac_exact - a / (a + 1)) < 1e-8
assert abs(frac_first - (a + 1) / (a + 2)) < 1e-6

# ---- Test: shrinking losses, uniform on (0, 2 eps T^2), with S(T) = T fixed
cells = 4000
t_toy = np.arange(cells + 1) / cells
toy_results = []
for eps in (0.1, 0.05, 0.025):
    w_toy = np.arange(int(2 * eps * cells) + 2) / cells
    w_max = np.maximum(2 * eps * t_toy**2, 1e-12)[:, None]
    inside = np.clip((w_max - w_toy) * cells + 0.5, 0, 1)
    collision_rate = (1 / np.maximum(t_toy, 1e-12) / eps)[:, None]
    toy_rates = inside * collision_rate / w_max / cells
    toy_rates[:, 0] = 0
    toy_path = solve(toy_rates, cells, int(0.4 * cells))
    ys = toy_path[cells // 2] * cells * 0.5
    predicted = 1 - 4 * eps * 0.5 / 3
    assert abs(ys - predicted) < eps**2
    toy_results.append((eps, ys, predicted))

# ---- Test: fixed loss quantum; only energy averages approach 1/S (S = 1/T)


def weight(t, low, high):
    return np.where(t > low, np.sin(np.pi * (t - low) / (2 * (high - low)))**2, 0)


fine = np.linspace(0.2, 1, 20001)
target = weight(fine, 0.2, 1) * fine
slope = np.abs(np.gradient(target, fine)).max()
comb_errors = []
for quantum in (0.1, 0.05):
    teeth = 1 - quantum * np.arange(int(1 / quantum))
    comb = np.sum(quantum * teeth * weight(teeth, 0.2, 1))
    comb_errors.append(abs(comb - trapezoid(target, fine)))
    assert comb_errors[-1] <= 0.5 * slope * quantum
assert 1.7 < comb_errors[0] / comb_errors[1] < 2.3

# ---- Resist: collision rates per nm between energy cells
T = np.arange(index(TOP) + 1) * STEP
columns = index((TOP + GAP) / 2) + 1
W = np.arange(columns) * STEP
gap_cell, cut = index(GAP), index(CUT)
rates = np.zeros((len(T), columns))
log_q = np.linspace(np.log(0.01), np.log(25.0), 6000)
q_grid = np.exp(log_q)
for j in range(gap_cell, columns):
    part = np.clip(((T + GAP) / 2 - W[j]) / STEP + 0.5, 0, 1)
    allowed = np.nonzero((part > 0) & (T > GAP))[0]
    if len(allowed) == 0:
        continue
    s = allowed[0]
    t_au, w_au = T[s:] / HARTREE, W[j] / HARTREE
    before, after = np.sqrt(2 * t_au), np.sqrt(2 * (t_au - w_au))
    total = cumulative_trapezoid(loss_function(q_grid, w_au), log_q, initial=0)
    integral = (np.interp(np.log(before + after), log_q, total)
                - np.interp(np.log(before - after), log_q, total))
    rates[s:, j] = part[s:] * integral / (np.pi * t_au) * STEP / HARTREE / BOHR
rates[:, gap_cell] *= 0.5          # the threshold halves this cell

mu = rates.sum(axis=1)
S = rates @ W
Omega = rates @ W**2
ratio = np.divide(Omega, S, out=np.zeros_like(S), where=S > 0)

# Test: oscillator-strength sum rule of the loss function at two wave numbers
for q in (0.3, 1.5):
    area = quad(lambda w: w * loss_function(q, w), 0, 5, limit=300)[0]
    area += quad(lambda w: w * loss_function(q, w), 5, np.inf, limit=300)[0]
    assert abs(area / (np.pi / 2 * (PLASMON / HARTREE)**2) - 1) < 1e-4

# Test: stopping power from direct two-dimensional Gauss quadrature
nodes, gauss = np.polynomial.legendre.leggauss(400)


def direct_stopping(energy):
    t = energy / HARTREE
    low, high = GAP / HARTREE, (energy + GAP) / 2 / HARTREE
    w = low + (high - low) * (nodes + 1) / 2
    p, p_after = np.sqrt(2 * t), np.sqrt(2 * (t - w))
    l1, l2 = np.log(p - p_after), np.log(p + p_after)
    lq = l1[:, None] + (l2 - l1)[:, None] * (nodes + 1) / 2
    inner = (loss_function(np.exp(lq), w[:, None]) @ gauss) * (l2 - l1) / 2
    value = np.sum(gauss * w * inner) * (high - low) / 2 / (np.pi * t)
    return value * HARTREE / BOHR


for energy in (80.0, 500.0):
    assert abs(S[index(energy)] / direct_stopping(energy) - 1) < 2e-3

# ---- Degradation spectra of the two sources
path, path_all = {}, {}
for source in (TOP, EUV):
    path[source] = solve(rates, index(source), cut)
    path_all[source] = solve(rates, index(source), cut, gap_cell)

# Test: each electron crosses a chosen energy exactly once
level = index(1000)
crossings = sum(path[TOP][i] * rates[i, i - level:].sum()
                for i in range(level + 1, len(T)) if i - level < columns)
assert abs(crossings - 1) < 1e-9

# Test: Monte Carlo flights and losses, 80 eV source, with secondaries
rng = np.random.default_rng(7)
n_electrons, start = 60000, index(EUV)
n_loss = index((EUV + GAP) / 2) + 1
cdf = np.cumsum(rates[:start + 1, :n_loss], axis=1)
cdf /= np.maximum(mu[:start + 1], 1e-300)[:, None]
cell = np.full(n_electrons, start)
primary = np.ones(n_electrons, dtype=bool)
mc_first, mc_all, exit_energy = np.zeros(start + 1), np.zeros(start + 1), 0.0
while len(cell):
    flight = rng.exponential(size=len(cell)) / mu[cell]
    mc_all += np.bincount(cell, flight, start + 1)
    mc_first += np.bincount(cell, flight * primary, start + 1)
    lost = (cdf[cell] < rng.random(len(cell))[:, None]).sum(axis=1)
    slowed = cell - lost
    exit_energy += STEP * slowed[primary & (slowed < cut)].sum()
    cell = np.concatenate([slowed, lost - gap_cell])
    primary = np.concatenate([primary, np.zeros(len(lost), dtype=bool)])
    alive = cell >= cut
    cell, primary = cell[alive], primary[alive]
exit_energy /= n_electrons
for low, high in ((20, 40), (40, 60), (60, 80.5)):
    band = slice(index(low), index(high))
    for sampled, solved in ((mc_first, path[EUV]), (mc_all, path_all[EUV])):
        # tolerance: several standard errors of the sampled path
        assert abs(sampled[band].sum() / n_electrons / solved[band].sum() - 1) < 0.05
ledger = np.sum(path[EUV] * S[:start + 1])
assert abs(ledger - (EUV - exit_energy)) < 0.2

# Test: the error bound for energy-averaged path lengths
bounds = {}
for source in (TOP, EUV):
    n = index(source) + 1
    h = weight(T[:n], CUT, source)
    goal = h[cut:] / S[cut:n]
    error = abs(np.sum(path[source] * h) - trapezoid(goal, dx=STEP))
    limit = (0.5 * np.abs(np.gradient(goal, STEP)).max()
             * np.sum(path[source] * Omega[:n]))
    assert error <= limit
    bounds[source] = (error, limit, trapezoid(goal, dx=STEP))


def first_order(energy):
    low, high = index(0.9 * energy), min(index(1.1 * energy), index(TOP))
    return 1 - 0.5 * (ratio[high] - ratio[low]) / ((high - low) * STEP)


# Tests: first correction, growth of Omega/S, place of the secondaries
for energy in (500, 1000):
    i = index(energy)
    ys = path[TOP][i] / STEP * S[i]
    assert abs(ys - first_order(energy)) < 0.02
    assert abs(ys - first_order(energy)) < abs(ys - 1)
assert ratio[index(2000)] > ratio[index(1000)] > ratio[index(200)]
assert np.allclose(path_all[TOP][level:], path[TOP][level:], rtol=1e-12)
assert path_all[TOP][index(50)] > 1.5 * path[TOP][index(50)]

# ---- Printed numbers
print(f"Resist: plasmon {PLASMON:.0f} eV, width {WIDTH:.0f} eV, gap {GAP:.0f} eV")
print(f"Tracking cutoff {CUT:.0f} eV, energy cell {STEP} eV")
print(f"Fractional-loss kernel, a = {a:.0f}: y*S exact {frac_exact:.4f}, "
      f"first order {frac_first:.4f}")
print("Shrinking losses (dimensionless): scale, y*S solved, first order")
for eps, ys, predicted in toy_results:
    print(f"  {eps:.3f}  {ys:.5f}  {predicted:.5f}")
print(f"Fixed quantum 0.10, 0.05: average error {comb_errors[0]:.4f}, "
      f"{comb_errors[1]:.4f} (dimensionless)")
print("Source 2000 eV; last three columns are dimensionless")
print("T(eV) S(eV/nm) Omega/S(eV) 1/S(nm/eV) y(nm/eV)  y*S  1st-order cascade*S")
for energy in (1980, 1500, 1000, 500, 200, 100, 50):
    i = index(energy)
    y = path[TOP][i] / STEP
    print(f"{energy:5d} {S[i]:8.2f} {ratio[i]:10.1f} {1 / S[i]:10.4f} {y:9.4f} "
          f"{y * S[i]:7.3f} {first_order(energy):7.3f} "
          f"{path_all[TOP][i] / STEP * S[i]:8.3f}")
print("Source 80 eV; last two columns are dimensionless")
print("T(eV) S(eV/nm) Omega/S(eV) 1/S(nm/eV) y(nm/eV)  y*S  cascade*S")
for energy in (78, 70, 60, 50, 40, 30, 20):
    i = index(energy)
    y = path[EUV][i] / STEP
    print(f"{energy:5d} {S[i]:8.2f} {ratio[i]:10.1f} {1 / S[i]:10.4f} {y:9.4f} "
          f"{y * S[i]:7.3f} {path_all[EUV][i] / STEP * S[i]:8.3f}")
ranges = {}
for source in (TOP, EUV):
    n = index(source) + 1
    ranges[source] = trapezoid(1 / S[cut:n], dx=STEP)
    error, limit, average = bounds[source]
    print(f"Source {source:.0f} eV, down to {CUT:.0f} eV:")
    print(f"  range from 1/S {ranges[source]:.3f} nm, "
          f"mean path {path[source].sum():.3f} nm")
    print(f"  unscattered first flight {1 / mu[n - 1]:.3f} nm, "
          f"mean first loss {S[n - 1] / mu[n - 1]:.1f} eV")
    print(f"  cascade path, all electrons {path_all[source].sum():.3f} nm")
    print(f"  weighted path from 1/S {average:.3f} nm, "
          f"error {error:.3f} nm, bound {limit:.3f} nm")
print(f"80 eV ledger: integral of y*S {ledger:.2f} eV, "
      f"sampled exit energy {exit_energy:.2f} eV")
print(f"S at 1000 eV in atomic units {S[level] * BOHR / HARTREE:.4f} hartree/bohr")

# Sizes of neglected effects; K-shell and phonon inputs are rough values
density = (PLASMON / HARTREE)**2 / (4 * np.pi)
k_edge, k_per_valence = 290.0, 14 / 40
s_k = (2 * np.pi * density * k_per_valence / (TOP / HARTREE)
       * np.log(TOP / k_edge) * HARTREE / BOHR)
gamma = 1 + TOP / REST
relativity = 2 * TOP / REST / (1 - gamma**-2) - 1
share = W[:n_loss] / (EUV + GAP - W[:n_loss])
s_exchange = np.sum(rates[start, :n_loss] * W[:n_loss] * (1 - share + share**2))
phonon, phonon_path, film, room = 0.1, 1.0, 40.0, 300.0
kt = constants.k * room / constants.e
print("Neglected effects:")
print(f"  valence density {density / BOHR**3:.0f} electrons/nm3")
print(f"  K shells (edge {k_edge:.0f} eV, {k_per_valence:.2f} per valence "
      f"electron): {100 * s_k / S[-1]:.1f} % of S at 2000 eV")
print(f"  relativity: {100 * relativity:.2f} % of S at 2000 eV")
print(f"  exchange on all losses: {100 * (s_exchange / S[start] - 1):.1f} % "
      f"of S at 80 eV")
print(f"  phonons ({phonon} eV per {phonon_path:.0f} nm): "
      f"{100 * phonon / phonon_path / S[cut]:.2f} % of S at 20 eV")
print(f"  phonon absorption/emission at {room:.0f} K: {np.exp(-phonon / kt):.3f}")
print(f"  Born parameter 1/v: {1 / np.sqrt(2 * EUV / HARTREE):.2f} at 80 eV, "
      f"{1 / np.sqrt(2 * CUT / HARTREE):.2f} at 20 eV (atomic units)")
print(f"  range / {film:.0f} nm film: {ranges[TOP] / film:.2f} at 2000 eV, "
      f"{ranges[EUV] / film:.3f} at 80 eV")
print("no test failed")
```

Printed output:

```
Resist: plasmon 20 eV, width 12 eV, gap 5 eV
Tracking cutoff 20 eV, energy cell 0.5 eV
Fractional-loss kernel, a = 8: y*S exact 0.8889, first order 0.9000
Shrinking losses (dimensionless): scale, y*S solved, first order
  0.100  0.92950  0.93333
  0.050  0.96552  0.96667
  0.025  0.98344  0.98333
Fixed quantum 0.10, 0.05: average error 0.0508, 0.0252 (dimensionless)
Source 2000 eV; last three columns are dimensionless
T(eV) S(eV/nm) Omega/S(eV) 1/S(nm/eV) y(nm/eV)  y*S  1st-order cascade*S
 1980     8.62      134.0     0.1160    0.2101   1.811   0.978    1.811
 1500    10.67      112.2     0.0938    0.0928   0.990   0.977    0.990
 1000    14.42       87.8     0.0693    0.0672   0.970   0.974    0.970
  500    23.35       60.2     0.0428    0.0413   0.965   0.969    1.058
  200    39.16       39.3     0.0255    0.0243   0.952   0.957    1.719
  100    46.12       29.2     0.0217    0.0202   0.930   0.935    3.500
   50    25.15       19.8     0.0398    0.0337   0.848   0.842    8.877
Source 80 eV; last two columns are dimensionless
T(eV) S(eV/nm) Omega/S(eV) 1/S(nm/eV) y(nm/eV)  y*S  cascade*S
   78    43.18       26.1     0.0232    0.0000   0.000    0.000
   70    40.29       24.6     0.0248    0.0107   0.430    0.430
   60    34.30       22.5     0.0292    0.0276   0.946    0.946
   50    25.15       19.8     0.0398    0.0337   0.847    0.847
   40    15.03       16.2     0.0665    0.0558   0.838    0.838
   30     7.90       12.6     0.1265    0.1021   0.807    1.093
   20     3.70        9.2     0.2703    0.2224   0.823    1.878
Source 2000 eV, down to 20 eV:
  range from 1/S 138.880 nm, mean path 142.787 nm
  unscattered first flight 4.170 nm, mean first loss 35.7 eV
  cascade path, all electrons 234.387 nm
  weighted path from 1/S 88.146 nm, error 6.028 nm, bound 8.313 nm
Source 80 eV, down to 20 eV:
  range from 1/S 4.144 nm, mean path 3.786 nm
  unscattered first flight 0.524 nm, mean first loss 22.9 eV
  cascade path, all electrons 5.237 nm
  weighted path from 1/S 1.017 nm, error 0.180 nm, bound 0.751 nm
80 eV ledger: integral of y*S 65.25 eV, sampled exit energy 14.75 eV
S at 1000 eV in atomic units 0.0280 hartree/bohr
Neglected effects:
  valence density 290 electrons/nm3
  K shells (edge 290 eV, 0.35 per valence electron): 14.9 % of S at 2000 eV
  relativity: 0.59 % of S at 2000 eV
  exchange on all losses: -20.1 % of S at 80 eV
  phonons (0.1 eV per 1 nm): 2.70 % of S at 20 eV
  phonon absorption/emission at 300 K: 0.021
  Born parameter 1/v: 0.41 at 80 eV, 0.82 at 20 eV (atomic units)
  range / 40 nm film: 3.47 at 2000 eV, 0.104 at 80 eV
no test failed
```
